**Ballistic injection from one Kane subband at zero temperature**

The program tests v_inj = [4ħk_F/(3πm)] F(s), where k_F = √(4πn), s² = 2αħ²k_F²/m and F(s) = 3[s√(1+s²) − arsinh s]/(2s³). Here n is the sheet density at the barrier top, m the subband-edge mass and α the subband nonparabolicity. It asserts that the formula agrees with a half-disk quadrature of a numerically differentiated two-band energy and with a sum over transverse modes. It also asserts that the velocity falls with α at fixed n and m for three densities, and that at fixed Fermi energy the current rises while the velocity falls. For a rough InGaAs-like well 8 nm wide between hard walls, with n = 2×10¹² cm⁻², the output gives 3.88×10⁷ cm/s and 1.24 mA/µm. This is 15.8% below a parabolic subband of the same edge mass and density. Among the neglected effects that the program sizes as velocity or current changes, backscattering is the largest. For the assumed mobility and critical length it lowers the velocity by about 19%, but this is a rough estimate, since it applies a diffusive mean free path to a region much shorter than that path.

## Program and output

```python
"""Zero-temperature ballistic injection from one Kane subband.

Result under test: forward states (kx > 0) filled up to kF give
  n = kF^2/(4 pi),  v_inj = J/(e n) = 4 hbar kF/(3 pi m) * F(s),
  s^2 = 2 alpha hbar^2 kF^2/m,
  F(s) = 3 [s sqrt(1+s^2) - arsinh(s)]/(2 s^3),
and v_inj falls with alpha at fixed sheet density n and edge mass m.
Dispersion: E(1+alpha E) = hbar^2 k^2/(2m), spin degeneracy 2.
J: current per width. Energies in eV, lengths in nm, masses in units
of the free-electron mass, velocities in m/s.
"""
import numpy as np
from scipy import constants as c
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

HB2 = c.hbar**2 / (2 * c.m_e) / c.e * 1e18      # hbar^2/(2 m0), eV nm^2
SLOPE_TO_V = c.e * 1e-9 / c.hbar                # dE/dk in eV nm -> m/s


def kane_energy(k, m, a):
    g = HB2 * k**2 / m
    return 2 * g / (1 + np.sqrt(1 + 4 * a * g))


def group_velocity(k, m, a):
    return (c.hbar * k * 1e9 / (m * c.m_e)
            / np.sqrt(1 + 4 * a * HB2 * k**2 / m))


def shape(s):
    return 3 * (s * np.sqrt(1 + s * s) - np.arcsinh(s)) / (2 * s**3)


def injection_velocity(n, m, a):
    kf = np.sqrt(4 * np.pi * n)
    parabolic = 4 * c.hbar * kf * 1e9 / (3 * np.pi * m * c.m_e)
    if a == 0:
        return parabolic
    return parabolic * shape(np.sqrt(4 * a * HB2 * kf**2 / m))


def subband(m_bulk, a_bulk, kz):
    edge = kane_energy(kz, m_bulk, a_bulk)
    factor = 1 + 2 * a_bulk * edge
    return edge, m_bulk * factor, a_bulk / factor


def two_band_energy(ksq, p2, gap):
    """Upper eigenvalue of the two-band k.p matrix."""
    ksq = np.asarray(ksq, dtype=float)
    h = np.zeros(ksq.shape + (2, 2))
    h[..., 0, 1] = h[..., 1, 0] = np.sqrt(p2 * ksq)
    h[..., 1, 1] = -gap
    return np.linalg.eigvalsh(h)[..., 1]


# Enough nodes to resolve the steep velocity rise near k = 0
GX, GW = np.polynomial.legendre.leggauss(160)


def half_disk_velocity(energy_of_ksq, kf):
    """J/(e n) by 2D quadrature of a numerically differentiated band."""
    phi = GX[:, None] * np.pi / 2
    t = (GX[None, :] + 1) / 2
    weight = GW[:, None] * np.pi / 2 * GW[None, :] / 2
    ky = kf * np.sin(phi)
    kx = t * kf * np.cos(phi)
    d = 1e-4
    vx = (energy_of_ksq((kx + d)**2 + ky**2)
          - energy_of_ksq((kx - d)**2 + ky**2)) / (2 * d) * SLOPE_TO_V
    area = weight * (kf * np.cos(phi))**2
    return np.sum(area * vx) / np.sum(area)


# Rough InGaAs-like inputs and chosen operating point
m_bulk, gap, width = 0.04, 0.75, 8.0
n, v_drain, n_contact = 0.02, 0.5, 0.05         # nm^-2, V, nm^-2
a_bulk = 1 / gap
p2 = HB2 * gap / m_bulk
kz = np.pi / width
e1, m1, a1 = subband(m_bulk, a_bulk, kz)
e2, m2, a2 = subband(m_bulk, a_bulk, 2 * kz)
kf = np.sqrt(4 * np.pi * n)
ef = kane_energy(kf, m1, a1)
s = np.sqrt(4 * a1 * HB2 * kf**2 / m1)
v_kane = injection_velocity(n, m1, a1)
v_par = injection_velocity(n, m1, 0)
v_bulk_par = injection_velocity(n, m_bulk, 0)
current = c.e * n * 1e18 * v_kane               # A/m = uA/um
current_par = c.e * n * 1e18 * v_par

# Hard-wall confinement by finite differences
points = 600
h = width / (points + 1)
lam, vec = eigh_tridiagonal(np.full(points, 2 / h**2),
                            np.full(points - 1, -1 / h**2),
                            select='i', select_range=(0, 1))
for value, edge in zip(lam, (e1, e2)):
    assert abs(two_band_energy(value, p2, gap) / edge - 1) < 1e-4

# Shifted subband form and group velocity against the two-band matrix
k_test = np.linspace(0.05, 1.0, 20)
direct = two_band_energy(k_test**2 + kz**2, p2, gap) - e1
assert np.allclose(direct, kane_energy(k_test, m1, a1), rtol=1e-9)
d = 1e-4
slope = (two_band_energy((k_test + d)**2 + kz**2, p2, gap)
         - two_band_energy((k_test - d)**2 + kz**2, p2, gap)) / (2 * d)
assert np.allclose(slope * SLOPE_TO_V, group_velocity(k_test, m1, a1),
                   rtol=1e-6)

# Density by counting box states; the kx = 0 line is shared equally
box = 2500.0
q = 2 * np.pi / box * np.arange(-250, 251)
qx, qy = np.meshgrid(q[q >= 0], q, indexing='ij')
filled = two_band_energy(qx**2 + qy**2 + kz**2, p2, gap) - e1 <= ef
share = np.where(qx == 0, 0.5, 1.0)
n_count = 2 * np.sum(filled * share) / box**2
assert abs(n_count / n - 1) < 2e-3              # lattice edge noise

# Injection velocity: half-disk quadrature and transverse-mode sum
v_quad = half_disk_velocity(
    lambda x: two_band_energy(x + kz**2, p2, gap), kf)
assert abs(v_quad / v_kane - 1) < 1e-6
strip = 5000.0
modes = 2 * np.pi / strip * np.arange(-1000, 1001)
window = np.maximum(
    ef - (two_band_energy(modes**2 + kz**2, p2, gap) - e1), 0)
v_modes = 2 * c.e / c.h * np.sum(window) / strip / n * 1e-9
assert abs(v_modes / v_kane - 1) < 1e-4

# Fall with alpha at fixed density and edge mass
alphas = [0.0, 0.1, 0.5, 1.0, 3.0, 10.0]
for density in (0.002, 0.02, 0.1):
    k_top = np.sqrt(4 * np.pi * density)
    vs = [half_disk_velocity(
        lambda x, a=a: kane_energy(np.sqrt(x), m1, a), k_top)
        for a in alphas]
    assert np.all(np.diff(vs) < 0)
    assert np.allclose(
        vs, [injection_velocity(density, m1, a) for a in alphas],
        rtol=1e-6)

# Derivative of the state velocity with respect to alpha (per joule)
da = 1e-4
per_joule = (group_velocity(k_test, m1, a1 + da)
             - group_velocity(k_test, m1, a1 - da)) / (2 * da / c.e)
k_si, m_si = k_test * 1e9, m1 * c.m_e
formula = (-(c.hbar * k_si)**3 / m_si**2
           * (1 + 2 * a1 / c.e * (c.hbar * k_si)**2 / m_si)**-1.5)
assert np.allclose(per_joule / formula, 1, rtol=1e-5)

# Weak nonparabolicity from quadrature, strong from the closed formula
a_weak = 1e-2
s_weak2 = 4 * a_weak * HB2 * kf**2 / m1
v_weak = half_disk_velocity(
    lambda x: kane_energy(np.sqrt(x), m1, a_weak), kf)
assert abs((1 - v_weak / v_par) / s_weak2 - 0.3) < 3e-3
v_limit = np.sqrt(c.e / (2 * m1 * c.m_e * a1))
v_dense = injection_velocity(1e5, m1, a1)
assert abs(v_dense / (2 / np.pi * v_limit) - 1) < 1e-4

# Fixed Fermi energy: current rises, injection velocity falls
fixed_v, fixed_j = [], []
for a in alphas:
    top = brentq(lambda k: kane_energy(k, m1, a) - ef, 1e-6, 5)
    value = half_disk_velocity(
        lambda x: kane_energy(np.sqrt(x), m1, a), top)
    fixed_v.append(value)
    fixed_j.append(value * top**2 / (4 * np.pi) * 1e18 * c.e)
assert np.all(np.diff(fixed_v) < 0) and np.all(np.diff(fixed_j) > 0)
top_par = np.sqrt(ef * m1 / HB2)
n_par_ef = top_par**2 / (4 * np.pi)
j_par_ef = c.e * n_par_ef * 1e18 * injection_velocity(n_par_ef, m1, 0)

# Fixed bulk mass, and fixed two-band coupling with half the gap
assert v_kane < v_par < v_bulk_par
v_half_gap = half_disk_velocity(
    lambda x: two_band_energy(x + kz**2, p2, gap / 2), kf)
assert v_half_gap > v_kane

# Conditions of the zero-temperature picture
contact_depth = kane_energy(np.sqrt(2 * np.pi * n_contact), m1, a1)
assert ef < e2 - e1 and ef < v_drain
assert ef < contact_depth < e2 - e1
hot_energy = v_drain + contact_depth
gap_well = gap + e1                            # hole confinement omitted
assert hot_energy < gap_well

# Finite temperature: three subbands, source and drain injection
TX, TW = np.polynomial.legendre.leggauss(1000)
k_t, w_t = 0.9 * (TX + 1), 0.9 * TW
bands = [subband(m_bulk, a_bulk, j * kz) for j in (1, 2, 3)]


def stream(mu, kt):
    dens, flux = [], []
    for edge, mass, a in bands:
        occ = expit((mu - edge + e1 - kane_energy(k_t, mass, a)) / kt)
        dens.append(np.sum(w_t * k_t * occ) / (2 * np.pi))
        flux.append(np.sum(w_t * k_t * occ
                           * group_velocity(k_t, mass, a)) / np.pi**2)
    return np.array(dens), np.array(flux)


def thermal(temp):
    kt = c.k * temp / c.e
    mu = brentq(lambda x: stream(x, kt)[0].sum()
                + stream(x - v_drain, kt)[0].sum() - n, -0.3, 0.5)
    ds, fs = stream(mu, kt)
    dd, fd = stream(mu - v_drain, kt)
    return (mu, (fs.sum() - fd.sum()) / n,
            (ds[1:].sum() + dd[1:].sum()) / n, dd.sum() / n)


assert abs(thermal(20.0)[1] / v_kane - 1) < 1e-3
mu300, v300, upper300, drain300 = thermal(300.0)

# L valleys: rough offset and mass, bulk estimate without confinement
l_offset, l_mass, kt300 = 0.5, 0.3, c.k * 300 / c.e
n_l = (8 * (l_mass * kt300 / (4 * np.pi * HB2))**1.5 * width
       * np.exp(-(l_offset - e1 - mu300) / kt300))

# Parabolic barrier top, transmission 1/(1+exp(-2 pi E/(hbar omega)))
drop, distance = 0.1, 10.0
hw = np.sqrt(4 * HB2 * drop / m1) / distance
ky = np.linspace(-4 * kf, 4 * kf, 20001)


def barrier_ratio(hbar_omega):
    u = hbar_omega / (2 * np.pi)
    x = ef - kane_energy(ky, m1, a1)
    return np.sum(u * np.logaddexp(0, x / u)) / np.sum(np.maximum(x, 0))


assert abs(barrier_ratio(hw / 50) - 1) < 1e-3
tunnel = barrier_ratio(hw)

# Backscattering over a critical length, from a rough mobility
mobility, critical = 0.2, 10.0                  # m^2/Vs, nm
v_fermi = group_velocity(kf, m1, a1)
tau = mobility * c.hbar * kf * 1e9 / v_fermi / c.e
angle = (np.arange(20000) + 0.5) * 2 * np.pi / 20000
path_factor = 2 * np.mean(np.cos(angle)**2) / np.mean(abs(np.cos(angle)))
assert abs(path_factor - np.pi / 2) < 1e-6
path = path_factor * v_fermi * tau * 1e9
back = critical / (critical + path)
v_scatter = (injection_velocity(n / (1 + back), m1, a1)
             * (1 - back) / (1 + back))

# Wider well as a trial of wall penetration (the 9 nm is assumed; an
# InAlAs-like barrier gives about 11 nm), and gate-field tilt
wide = 9.0
_, m_wide, a_wide = subband(m_bulk, a_bulk, np.pi / wide)
v_wide = injection_velocity(n, m_wide, a_wide)
eps_r = 14.0
field = c.e * n * 1e18 / (2 * eps_r * c.epsilon_0)      # V/m
z = h * np.arange(1, points + 1)
z12 = abs(np.sum(vec[:, 0] * z * vec[:, 1]))
tilt_shift = (field * 1e-9 * z12)**2 / (e2 - e1)


def show(label, value, unit='', fmt='.4f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Bulk edge mass", m_bulk, "m0", ".3f")
show("Gap", gap, "eV", ".2f")
show("Bulk alpha", a_bulk, "1/eV")
show("Well width", width, "nm", ".1f")
show("Sheet density", n * 1e14, "cm^-2", ".2e")
show("Drain bias", v_drain, "V", ".2f")
show("First subband edge", e1, "eV")
show("Second minus first edge", e2 - e1, "eV")
show("Subband edge mass", m1, "m0", ".5f")
show("Subband alpha", a1, "1/eV")
show("kF", kf, "nm^-1")
show("Fermi energy above edge", ef, "eV")
show("s", s)
show("F(s)", shape(s))
show("First-order F, 1-0.3 s^2", 1 - 0.3 * s * s)
show("v_inj Kane", v_kane * 100, "cm/s", ".4e")
show("v_inj by quadrature", v_quad * 100, "cm/s", ".4e")
show("v_inj by mode sum", v_modes * 100, "cm/s", ".4e")
show("v_inj parabolic, same edge mass", v_par * 100, "cm/s", ".4e")
show("v_inj parabolic, bulk mass", v_bulk_par * 100, "cm/s", ".4e")
show("Reduction at same edge mass", 100 * (1 - v_kane / v_par), "%", ".2f")
show("Reduction from bulk parabolic", 100 * (1 - v_kane / v_bulk_par),
     "%", ".2f")
show("Dense limit of v_inj", 200 / np.pi * v_limit, "cm/s", ".4e")
show("Current Kane", current / 1000, "mA/um")
show("Current parabolic", current_par / 1000, "mA/um")
show("Kane v_inj in atomic units",
     v_kane / (c.alpha * c.c), "a.u.")
show("Parabolic density at same EF", n_par_ef * 1e14, "cm^-2", ".4e")
show("Parabolic current at same EF", j_par_ef / 1000, "mA/um")
show("v_inj, half gap, same P", v_half_gap * 100, "cm/s", ".4e")
show("Contact density", n_contact * 1e14, "cm^-2", ".2e")
show("Contact Fermi depth", contact_depth, "eV")
show("Largest energy above drain edge", hot_energy, "eV")
show("Gap plus electron confinement", gap_well, "eV")
show("300 K Fermi level above edge", mu300, "eV")
show("300 K velocity", v300 * 100, "cm/s", ".4e")
show("300 K higher-subband share", 100 * upper300, "%", ".3f")
show("300 K drain-injected share", 100 * drain300, "%", ".2e")
show("L offset (rough)", l_offset, "eV", ".2f")
show("L density mass (rough)", l_mass, "m0", ".2f")
show("300 K L density / n", 100 * n_l / n, "%", ".3f")
show("Barrier drop", drop, "eV", ".2f")
show("Distance for barrier drop", distance, "nm", ".1f")
show("Barrier hbar omega", hw, "eV")
show("Barrier current change at same EF", 100 * (tunnel - 1), "%", ".2f")
show("Mobility (rough)", mobility * 1e4, "cm2/Vs", ".0f")
show("Critical length", critical, "nm", ".1f")
show("Backscattering mean free path", path, "nm", ".1f")
show("Backscattering probability", back)
show("Velocity with backscattering", v_scatter * 100, "cm/s", ".4e")
show("Wider effective well", wide, "nm", ".1f")
show("v_inj in wider well", v_wide * 100, "cm/s", ".4e")
show("Relative permittivity (rough)", eps_r, "", ".1f")
show("Mean gate field", field * 1e-8, "MV/cm")
show("Second-order tilt shift", tilt_shift * 1000, "meV", ".3f")
print("ALL CHECKS PASSED")
```

Printed output:

```
Bulk edge mass: 0.040 m0
Gap: 0.75 eV
Bulk alpha: 1.3333 1/eV
Well width: 8.0 nm
Sheet density: 2.00e+12 cm^-2
Drain bias: 0.50 V
First subband edge: 0.1258 eV
Second minus first edge: 0.2616 eV
Subband edge mass: 0.05342 m0
Subband alpha: 0.9984 1/eV
kF: 0.5013 nm^-1
Fermi energy above edge: 0.1552 eV
s: 0.8461
F(s): 0.8421
First-order F, 1-0.3 s^2: 0.7852
v_inj Kane: 3.8832e+07 cm/s
v_inj by quadrature: 3.8832e+07 cm/s
v_inj by mode sum: 3.8832e+07 cm/s
v_inj parabolic, same edge mass: 4.6112e+07 cm/s
v_inj parabolic, bulk mass: 6.1579e+07 cm/s
Reduction at same edge mass: 15.79 %
Reduction from bulk parabolic: 36.94 %
Dense limit of v_inj: 8.1748e+07 cm/s
Current Kane: 1.2443 mA/um
Current parabolic: 1.4776 mA/um
Kane v_inj in atomic units: 0.1775 a.u.
Parabolic density at same EF: 1.7317e+12 cm^-2
Parabolic current at same EF: 1.1904 mA/um
v_inj, half gap, same P: 4.6569e+07 cm/s
Contact density: 5.00e+12 cm^-2
Contact Fermi depth: 0.1886 eV
Largest energy above drain edge: 0.6886 eV
Gap plus electron confinement: 0.8758 eV
300 K Fermi level above edge: 0.1530 eV
300 K velocity: 3.9648e+07 cm/s
300 K higher-subband share: 0.337 %
300 K drain-injected share: 2.25e-05 %
L offset (rough): 0.50 eV
L density mass (rough): 0.30 m0
300 K L density / n: 0.127 %
Barrier drop: 0.10 eV
Distance for barrier drop: 10.0 nm
Barrier hbar omega: 0.0534 eV
Barrier current change at same EF: 0.43 %
Mobility (rough): 2000 cm2/Vs
Critical length: 10.0 nm
Backscattering mean free path: 103.7 nm
Backscattering probability: 0.0880
Velocity with backscattering: 3.1569e+07 cm/s
Wider effective well: 9.0 nm
v_inj in wider well: 4.0189e+07 cm/s
Relative permittivity (rough): 14.0
Mean gate field: 0.1293 MV/cm
Second-order tilt shift: 1.326 meV
ALL CHECKS PASSED
```
